# What is the doubling bandwidth when the group velocities are equal?

I am modelling second-harmonic generation with a tunable continuous-wave beam near 1.55 µm. The crystal is a model for MgO-doped lithium niobate, and I put the operating point where the fundamental and the harmonic have the same group velocity.

My notes say that the efficiency is a $\mathrm{sinc}^2$ curve with a full width at half maximum of 5.57 in $\Delta k\,L$. The tolerance in a parameter $x$ is then this number divided by $L\,|d\Delta k/dx|$. For the fundamental wavelength the notes give

$$W_\lambda = C\,\frac{\lambda^2}{c\,L\,|1/v_2-1/v_1|},\qquad C = \frac{q}{2\pi},$$

with $C$ = 0.443 and $2q$ the width in $\Delta k\,L$ just quoted. At my operating point the denominator is zero. What replaces this formula, and how nearly equal must the group velocities be? The notes also say that the angular tolerance goes as $1/L$ for critical matching but as $L^{-1/2}$ for noncritical matching. Is that the same effect?

---

## Answer

Yes, it is the same effect. The formula in your notes keeps the first derivative of the phase mismatch. When that derivative vanishes, the second derivative sets the width, and the width goes as $L^{-1/2}$. With equal group velocities, the full width in fundamental angular frequency is

$$W_\omega = 2\sqrt{\frac{q}{L\,|2\beta_2-\beta_1|}},$$

where $\beta_1$ and $\beta_2$ are the group-velocity dispersions at the fundamental and at the harmonic. Here is the derivation.

### 1. Premises and the efficiency curve

Take monochromatic plane waves travelling along $z$ through a lossless crystal of length $L$. The fundamental has angular frequency $\omega$, the harmonic $2\omega$. The real fields are

$$E_j=\mathrm{Re}\left[A_j(z)\,e^{i(k_jz-\omega_jt)}\right],\qquad \omega_1=\omega,\quad \omega_2=2\omega .$$

The further premises are:

- The fundamental is undepleted, so $A_1$ is constant.
- No harmonic enters the crystal, so $A_2(0)=0$.
- The harmonic field is treated as transverse, and its envelope varies slowly: $|A_2''|\ll k_2|A_2'|$.
- The nonlinear polarisation is $P=\varepsilon_0\chi E_1^2$, with an effective scalar $\chi$.

Squaring the real fundamental field gives a part at $2\omega$ with complex amplitude $A_1^2e^{2ik_1z}/2$. The wave equation at $2\omega$ is therefore

$$\left(\frac{d^2}{dz^2}+k_2^2\right)A_2e^{ik_2z}=-\frac{(2\omega)^2}{c^2}\,\frac{\chi}{2}\,A_1^2e^{2ik_1z}.$$

On the left, the terms in $k_2^2A_2$ cancel. Dropping $A_2''$ leaves $2ik_2A_2'e^{ik_2z}$. With $k_2=2\omega n_2/c$ this becomes

$$\frac{dA_2}{dz}=i\gamma A_1^2e^{-i\Delta k\,z},\qquad \gamma=\frac{\omega\chi}{2n_2c},\qquad \Delta k=k_2-2k_1 .$$

The right-hand side is a known function of $z$, so one integration gives

$$A_2(L)=i\gamma A_1^2L\,e^{-i\Delta k L/2}\,\mathrm{sinc}\!\left(\frac{\Delta k\,L}{2}\right),\qquad \mathrm{sinc}\,u=\frac{\sin u}{u}.$$

While a parameter is scanned, hold $\gamma$, $n_2$, $A_1$ and $L$ fixed in the prefactor. The harmonic intensity relative to its phase-matched value is then $\mathrm{sinc}^2(\Delta k\,L/2)$.

If a periodic grating supplies the phase matching, keep its one nearly phase-matched Fourier component, with fixed wave number $K$ along $z$. Then $\Delta k=k_2-2k_1-K$, and $\chi$ is replaced by that component's amplitude. Since $K$ does not depend on $\omega$, the frequency derivatives used below are unchanged.

### 2. The half-maximum condition

The derivative of $\mathrm{sinc}\,u$ is $(u\cos u-\sin u)/u^2$. Its numerator is zero at $u=0$ and has derivative $-u\sin u$, which is negative for $0<u<\pi$. Hence $\mathrm{sinc}\,u$ falls steadily from 1 to 0 on this interval and crosses $1/\sqrt2$ once, at $u_h$ = 1.392.

For $u\ge\pi$ we have $\mathrm{sinc}^2u\le1/\pi^2<1/2$, so there is no further crossing. The function is even. With $q=2u_h$ = 2.783, the efficiency is at least half its maximum if and only if

$$|\Delta k|\le\frac{q}{L}. \tag{1}$$

The full width in $\Delta k\,L$ is $2q$ = 5.57, as in your notes. What remains is to translate condition (1) into the parameter being scanned.

### 3. The width follows from the first nonvanishing derivative

Let phase matching hold at $x_0$. Let $m$ be the order of the first nonvanishing derivative of $\Delta k$ there, and truncate the Taylor series after that term:

$$\Delta k=\frac{\Delta k^{(m)}}{m!}(x-x_0)^m .$$

Condition (1) then bounds $|x-x_0|^m$. Taking the $m$-th root and counting both sides of $x_0$ gives the full width

$$W_x=2\left(\frac{m!\,q}{L\,|\Delta k^{(m)}|}\right)^{1/m}. \tag{2}$$

For $m=1$ this is $W_x=2q/(L\,|d\Delta k/dx|)$, the rule in your notes. For $m=2$ it is

$$W_x=2\sqrt{\frac{2q}{L\,|d^2\Delta k/dx^2|}} .$$

The first scales as $1/L$, the second as $L^{-1/2}$.

### 4. Scanning the fundamental frequency

The harmonic wave number is evaluated at $2\omega$, so each derivative with respect to $\omega$ brings a factor 2 from the chain rule:

$$\frac{d\Delta k}{d\omega}=2k_2'(2\omega)-2k_1'(\omega)=2\delta,\qquad \delta=\frac1{v_2}-\frac1{v_1},$$

$$\frac{d^2\Delta k}{d\omega^2}=4\beta_2-2\beta_1,\qquad \beta_2=k_2''(2\omega),\quad \beta_1=k_1''(\omega).$$

Here a prime on $k_j$ means the derivative with respect to that wave's own angular frequency, and $v_j=1/k_j'$ is its group velocity.

**Unequal group velocities.** Equation (2) with $m=1$ gives $W_\omega=q/(L|\delta|)$. From $\lambda=2\pi c/\omega$ we have $|d\lambda/d\omega|=\lambda^2/(2\pi c)$. To first order in the width,

$$W_\lambda=\frac{q}{2\pi}\,\frac{\lambda^2}{c\,L\,|\delta|}.$$

This is your formula, with $\lambda$ the vacuum wavelength of the fundamental.

**Equal group velocities.** Now $\delta=0$. Define $D=2\beta_2-\beta_1$, so that the second derivative is $2D$, and let $D\ne0$. Equation (2) with $m=2$ gives

$$W_\omega=2\Omega_h,\qquad \Omega_h=\sqrt{\frac{q}{L|D|}}. \tag{3}$$

The band edges lie at $\omega_0\pm\Omega_h$, where $\omega_0$ is the phase-matched frequency. Converting each edge to a wavelength and subtracting gives, for $\Omega_h<\omega_0$,

$$W_\lambda=2\pi c\left(\frac1{\omega_0-\Omega_h}-\frac1{\omega_0+\Omega_h}\right)=\frac{4\pi c\,\Omega_h}{\omega_0^2-\Omega_h^2}. \tag{4}$$

The two dispersions enter with different weights. If $\beta_1=2\beta_2$, then $D$ vanishes and equation (2) has to be used with the next nonvanishing order.

### 5. How equal must the group velocities be?

Keep both the linear and the quadratic term. With $\Omega=\omega-\omega_0$ and phase matching at $\Omega=0$,

$$\Delta k=2\delta\,\Omega+D\,\Omega^2=D\left(\Omega+\frac{\delta}{D}\right)^2-\frac{\delta^2}{D}.$$

Condition (1) is unaffected by the sign of $\Delta k$, so take $D>0$. For $D<0$, reverse the sign of $\Delta k$. The lowest value of $\Delta k$ is $-\delta^2/D$, and there are two cases.

**Case A: $\delta^2<qD/L$.** The mismatch never reaches $-q/L$. The upper bound $\Delta k\le q/L$ alone limits the band, which is one interval of width

$$W_\omega=2\sqrt{\frac{q}{LD}+\frac{\delta^2}{D^2}}. \tag{5}$$

At $\delta=0$ this reduces to equation (3). As $|\delta|$ grows towards the limit of this case, the width grows by a factor approaching $\sqrt2$. For $\delta\ne0$ the band contains two phase-matched frequencies, $\Omega=0$ and $\Omega=-2\delta/D$. The efficiency dips between them but stays above half maximum.

**Case B: $\delta^2>qD/L$.** The dip falls below half maximum and the band splits into two intervals. The one containing $\Omega=0$ has width

$$W_\omega=\sqrt{\frac{\delta^2}{D^2}+\frac{q}{LD}}-\sqrt{\frac{\delta^2}{D^2}-\frac{q}{LD}}. \tag{6}$$

To compare this with the linear rule, set $\epsilon=qD/(L\delta^2)$. Equation (6) becomes $(|\delta|/D)\left(\sqrt{1+\epsilon}-\sqrt{1-\epsilon}\right)$. The bracket tends to $\epsilon$ as $\epsilon\to0$, so the width tends to $q/(L|\delta|)$, the result for unequal group velocities.

The band is therefore a single interval, with a width between that of equation (3) and $\sqrt2$ times it, as long as

$$|\delta|<\sqrt{\frac{q|D|}{L}}. \tag{7}$$

The right-hand side falls as $L^{-1/2}$, so a longer crystal needs more closely matched group velocities.

### 6. The angular tolerance is the same calculation

Take a uniaxial crystal without a grating, with two ordinary fundamental waves producing an extraordinary harmonic. Let $\theta$ be the angle between the common propagation direction and the optic axis, measured inside the crystal. Keep the path length $L$ fixed while $\theta$ changes.

The fundamental index $n_{1o}$ does not depend on $\theta$. The harmonic index $n(\theta)$ obeys

$$\frac1{n^2(\theta)}=\frac{\cos^2\theta}{n_o^2}+\frac{\sin^2\theta}{n_e^2},$$

with $n_o$ and $n_e$ both taken at $2\omega$. Differentiating this relation gives

$$\frac{dn}{d\theta}=-\frac{n^3}{2}\,B\sin2\theta,\qquad B=\frac1{n_e^2}-\frac1{n_o^2}.$$

The mismatch is $\Delta k=(4\pi/\lambda)\,[n(\theta)-n_{1o}]$, again with $\lambda$ the vacuum wavelength of the fundamental.

**Critical matching** means phase matching at an angle with $\sin2\theta\ne0$. The first derivative of $\Delta k$ is then nonzero, and equation (2) with $m=1$ gives

$$W_\theta=\frac{q\,\lambda}{\pi L\,n^3|B|\,|\sin2\theta|}\propto\frac1L .$$

**Noncritical matching** means phase matching at $\theta=90^\circ$. There $\sin2\theta=0$, so the first derivative vanishes. Differentiating once more at that angle gives $d^2n/d\theta^2=n_e^3B$. Equation (2) with $m=2$ then gives

$$W_\theta=2\sqrt{\frac{q\,\lambda}{2\pi L\,n_e^3|B|}}\propto L^{-1/2}.$$

Equal group velocities do for frequency what $\theta=90^\circ$ does for angle: they remove the linear term of $\Delta k$.

### 7. Numbers for your case

Take a model doubling crystal of length $L$ = 10 mm, phase matched at 1.55 µm, with equal group velocities there. The group-velocity dispersions are assumed parameters of the model: $\beta_1$ = 100 fs²/mm at the fundamental and $\beta_2$ = 400 fs²/mm at the harmonic. The widths below therefore belong to this model and are not measured properties of MgO-doped lithium niobate.

1. The combined dispersion is $D=2\beta_2-\beta_1$ = 700 fs²/mm.
2. Equation (3) gives $\Omega_h$ = 19.9 ps⁻¹, so the full width in ordinary frequency, $2\Omega_h/2\pi$, is 6.35 THz.
3. The half-maximum wavelengths are 1525.0 nm and 1575.9 nm.
4. Equation (4) gives the full width $W_\lambda$ = **50.9 nm**.
5. Equation (7) requires the inverse group velocities to agree within 14.0 fs/mm for the band to remain a single interval.

So the infinite width in your notes becomes a finite 50.9 nm in this model. Making the crystal four times longer would halve the frequency width, whereas the linear rule for unequal group velocities would divide it by four.